# Debugging a numerical check: Other dimensions and modified potentials

```python
# MICZ-Kepler problem, Rydberg units (hbar=1, mass=1/2, e^2=2).
# pi=-i grad - A, curl A = s n/r^2, n = unit radial vector, H = pi^2 + lam/r^2 - 2Z/r.
# Claim for lam = s^2, 2s integer: J = r x pi - s n and R = (pi x J - J x pi)/2 - Z n are
# conserved, R x R = -i H J, R.J = sZ, R^2 = Z^2 + H(J^2-s^2+1); with K = R/sqrt(-E) a level is
# the representation j1=(n-1+s)/2, j2=(n-1-s)/2, E=-Z^2/n^2, n=|s|+1,..., degeneracy n^2-s^2.
# Helpers: p = n.pi - i/r, T = n x J - i n, W = sJ + {J^2,n}/2, a = eigenvalue of J^2.
import numpy as np
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import binom
from scipy.constants import physical_constants
RY_EV = physical_constants['Rydberg constant times hc in eV'][0]

# ---- operators as matrices on Taylor jets; row 0 = value at the point for any function ----
ORD = 5
monos = sorted([(a, b, c) for a in range(ORD+1) for b in range(ORD+1) for c in range(ORD+1)
                if a+b+c <= ORD], key=sum)
idx = {m: i for i, m in enumerate(monos)}
I = np.eye(len(monos), dtype=complex)
shift = [0*I for _ in range(3)]
D = [0*I for _ in range(3)]
for mo in monos:
    for k in range(3):
        up = tuple(mo[q]+(q == k) for q in range(3))
        if up in idx:
            shift[k][idx[up], idx[mo]] = 1
            D[k][idx[mo], idx[up]] = mo[k]+1

def power(M, al):
    nil = M/M[0, 0]-I
    return M[0, 0]**al*sum(binom(al, k)*np.linalg.matrix_power(nil, k) for k in range(ORD+1))
cross = lambda A, B: [A[(k+1) % 3]@B[(k+2) % 3]-A[(k+2) % 3]@B[(k+1) % 3] for k in range(3)]
dot = lambda A, B: sum(A[k]@B[k] for k in range(3))
com = lambda A, B: A@B-B@A
size = lambda M: np.abs(M[0]).max()
eps = lambda i, j, k: (i-j)*(j-k)*(k-i)/2

def jet_tests(s, Z, north):
    X = [c*I+shift[k] for k, c in enumerate((0.7, -0.5, 0.4))]
    r = power(dot(X, X), 0.5); ri = power(r, -1); n = [x@ri for x in X]
    sg = 1 if north else -1
    f = sg*s*ri@power(r+sg*X[2], -1)
    A = [-f@X[1], f@X[0], 0*I]
    P = [-1j*D[k]-A[k] for k in range(3)]
    L = cross(X, P); J = [L[k]-s*n[k] for k in range(3)]; J2 = dot(J, J)
    R = [(u-v)/2-Z*w for u, v, w in zip(cross(P, J), cross(J, P), n)]
    Hl = lambda lam: dot(P, P)+lam*ri@ri-2*Z*ri
    H = Hl(s*s); p = dot(n, P)-1j*ri; nJ = cross(n, J)
    T = [nJ[k]-1j*n[k] for k in range(3)]
    W = [s*J[k]+(J2@n[k]+n[k]@J2)/2 for k in range(3)]
    T2 = J2+(1-s*s)*I; lam = s*s+0.6
    res = [dot(n, J)+s*I, J2-dot(L, L)-s*s*I, dot(P, P)-p@p-(J2-s*s*I)@ri@ri, dot(P, J)+s*p,
           dot(T, T)-T2, dot(T, n)+dot(n, T), dot(n, W)+dot(W, n)-2*T2, dot(T, W)+dot(W, T),
           dot(W, W)+1j*dot(T, W)-J2@T2, dot(R, R)-Z*Z*I-H@T2, dot(R, J)-s*Z*I, dot(J, R)-s*Z*I,
           J[2]+1j*(X[0]@D[1]-X[1]@D[0])+sg*s*I]
    for k in range(3):
        res += [cross(P, P)[k]-1j*s*n[k]@ri@ri, com(p, n[k]), com(p, J[k]), com(H, J[k]),
                com(J2, n[k])-2j*T[k], com(J2, T[k])+2j*W[k], com(J2, W[k])-1j*(J2@T[k]+T[k]@J2),
                P[k]-n[k]@p+T[k]@ri, R[k]-T[k]@p-W[k]@ri+Z*n[k], com(H, R[k]),
                com(Hl(lam), R[k])+2*(lam-s*s)*ri@ri@ri@(1j*nJ[k]+n[k]),
                cross(T, T)[k]+1j*J[k], cross(T, n)[k]+cross(n, T)[k],
                cross(W, n)[k]+cross(n, W)[k]+2j*J[k], cross(T, W)[k]+cross(W, T)[k],
                cross(W, W)[k]+1j*cross(T, W)[k]+1j*J[k]@J2, cross(R, R)[k]+1j*H@J[k]]
        for l in range(3):
            for V in (X, P, J, R):
                res.append(com(J[k], V[l])-1j*sum(eps(k, l, q)*V[q] for q in range(3)))
    if north and abs(2*s-round(2*s)) < 1e-12:   # highest-weight monopole harmonic, j=|s|+1
        j = abs(s)+1
        psi = power((X[0]+1j*X[1])@ri, round(j+s))@power((r+X[2])@ri, -s)@I[:, :1]
        res += [(J[0]+1j*J[1])@psi, (J[2]-j*I)@psi, (J2-j*(j+1)*I)@psi]
    worst = max(size(M) for M in res)
    assert worst < 1e-9
    bad = [L[k]+s*n[k] for k in range(3)]        # negative controls
    assert size(cross(bad, bad)[2]-1j*bad[2]) > 1e-2
    assert size(com(Hl(0.0), R[2])) > 1e-2
    return worst
worst = max(jet_tests(s, 1.3, g) for s in (0.5, -1.0, 1.5, 0.37) for g in (True, False))
print(f"largest residual of operator identities: {worst:.0e}")

# ---- angular operator J^2 at J_z=m by finite volumes in theta ----
NA = 4000; ha = np.pi/NA; th = (np.arange(NA)+0.5)*ha; face = np.sin(np.arange(NA+1)*ha)
def angular(s, m):
    sn = np.sin(th)
    d = (face[1:]+face[:-1])/(sn*ha**2)+(m+s*np.cos(th))**2/sn**2+s*s
    e = -face[1:-1]/(ha**2*np.sqrt(sn[1:]*sn[:-1]))
    return eigh_tridiagonal(d, e, select='i', select_range=(0, 3))

# ---- radial equation -u''+(c/r^2-2Z/r)u=Eu, r=e^t/Z, u=sqrt(r) w, sinc grid ----
h = 0.1; t = np.arange(-16, np.log(150), h); dd = np.subtract.outer(np.arange(len(t)), np.arange(len(t)))
safe = np.where(dd == 0, 1, dd); alt = np.where(dd % 2 == 0, 1.0, -1.0)
KIN = np.where(dd == 0, np.pi**2/3, 2*alt/safe**2)/h**2
DER = np.where(dd == 0, 0.0, alt/safe)/h
def radial(c, Z):
    r = np.exp(t)/Z; sig = 2*Z*Z
    mu, v = eigh(np.diag(r*r), KIN+np.diag(c+0.25-2*Z*r+sig*r*r), subset_by_index=[len(t)-4, len(t)-1])
    v = v[:, ::-1]
    return 1/mu[::-1]-sig, v/np.sqrt(h*(r*r)@v**2)

def levels(s, Z):
    r = np.exp(t)/Z; cut = -Z*Z/(abs(s)+3.5)**2; S = []
    for mu in range(-8, 9):
        m = mu-s
        if abs(m) > abs(s)+3+1e-9: continue
        a, g = angular(s, m)
        j = max(abs(m), abs(s))+np.arange(4)
        assert np.all(np.abs(a-j*(j+1)) < 1e-4*(1+a))       # O(h^2) grid error
        if m >= abs(s):
            hw = np.sin(th/2)**(m+s)*np.cos(th/2)**(m-s)*np.sqrt(np.sin(th))
            assert abs(abs(g[:, 0]@hw)/np.linalg.norm(hw)-1) < 1e-6
        for q in range(4):
            cz = g[:, q]@(np.cos(th)*g[:, q])
            if j[q] > 0: assert abs(cz+s*m/(j[q]*(j[q]+1))) < 1e-4
            E, w = radial(a[q], Z)
            assert E[3] > cut and (q < 3 or E[0] > cut)      # nothing missed below the cut
            S += [dict(E=E[k], m=m, a=a[q], j=j[q], g=g[:, q], w=w[:, k], cz=cz) for k in range(4) if E[k] < cut]
    S.sort(key=lambda x: x['E']); groups = [[S[0]]]
    for x in S[1:]:
        if x['E']-groups[-1][-1]['E'] < 1e-4*Z*Z: groups[-1].append(x)
        else: groups.append([x])
    def Rz(x, y):
        if abs(x['m']-y['m']) > 1e-9: return 0.0
        c = x['g']@(np.cos(th)*y['g'])
        return h*(-(x['a']-y['a'])/2*c*(r*x['w'])@(DER@y['w']+y['w']/2)
                  + (s*x['m']*(x['g']@y['g'])+(x['a']+y['a'])/2*c)*(r*x['w'])@y['w']
                  - Z*c*(r*r*x['w'])@y['w'])
    assert len(groups) == 3
    out = []
    for k, G in enumerate(groups):
        n = abs(s)+1+k; E = np.mean([x['E'] for x in G]); j1, j2 = (n-1+s)/2, (n-1-s)/2
        assert abs(E+Z*Z/n**2) < 1e-5*Z*Z and len(G) == round(n*n-s*s)
        for G2 in groups[k+1:]:
            assert max(abs(Rz(x, y)) for x in G for y in G2) < 1e-3*Z
        Kz = {}
        for m in sorted({x['m'] for x in G}):
            B = [x for x in G if x['m'] == m]
            M = np.array([[Rz(x, y) for y in B] for x in B])/np.sqrt(-E)
            assert np.abs(M-M.T).max() < 2e-3
            Kz[m] = np.linalg.eigvalsh((M+M.T)/2)
            want = sorted(2*m1-m for m1 in np.arange(-j1, j1+0.1) if abs(m-m1) < j2+1e-9)
            assert len(want) == len(B) and np.abs(Kz[m]-want).max() < 2e-3
            for q, x in enumerate(B):
                if x['j'] > 0: assert abs(M[q, q]-s*n*m/(x['j']*(x['j']+1))) < 2e-3
        top = max(Kz); num = ((top+Kz[top][0])/2, (top-Kz[top][0])/2)
        assert abs(num[0]-j1) < 1e-3 and abs(num[1]-j2) < 1e-3
        out.append((n, E, G, num, Kz))
    return out
for s, Z in ((0.0, 1), (1.0, 2), (-1.0, 1), (1.5, 1)):
    lv = levels(s, Z)
    print(f"check s={s}, Z={Z}: counted degeneracies {[len(x[2]) for x in lv]}, lowest E={lv[0][1]:.5f} Ry")

# ---- non-quantized s: J_+ does not kill m=-s, yet no partner exists at m+1 ----
sb = 0.3; a0 = angular(sb, -sb)[0][0]; a1 = angular(sb, 1-sb)[0][0]
assert a0-(-sb)*(1-sb) > 0.5 and a1-a0 > 0.5
print(f"s={sb}: lowest J^2 at m={-sb:.1f}: {a0:.2f}; at m={1-sb:.1f}: {a1:.2f}")

# ---- worked example ----
s, Z = 0.5, 1
print(f"example: Z={Z}, s={s}, lam=s^2={s*s}; 1 Ry = {RY_EV:.6f} eV")
lv = levels(s, Z)
for n, E, G, num, Kz in lv:
    print(f"n={n}: E numeric={E:.5f} Ry, formula={-Z*Z/n**2:.5f} Ry = {-Z*Z/n**2*RY_EV:.4f} eV")
    print(f"   counted={len(G)}, n^2-s^2={n*n-s*s:.0f}, j={sorted({float(x['j']) for x in G})}, "
          f"j1={num[0]:.3f}, j2={abs(num[1]):.3f}")
    print(f"   J1^2={((n+s)**2-1)/4:.3f}, J2^2={((n-s)**2-1)/4:.3f}, J.K=sn={s*n:.3f}")
gap = lv[1][1]-lv[0][1]
print(f"gap n=2.5 to n=1.5: {gap:.5f} Ry = {gap*RY_EV:.3f} eV")
for m, v in lv[1][4].items():
    print(f"n=2.5, m={m:+.1f}: K_z eigenvalues", " ".join(f"{x:+.3f}" for x in v))
for x in lv[0][2]:
    print(f"ground level m={x['m']:+.1f}: J^2={x['a']:.4f}, <cos theta>={x['cz']:+.4f}, K_z={lv[0][4][x['m']][0]:+.3f}")
for lam in (0.0, 1.0):
    Es = []
    for j, nr in ((0.5, 0), (0.5, 1), (1.5, 0)):
        E = radial(angular(s, j)[0][0]-s*s+lam, Z)[0][nr]
        lp = -0.5+np.sqrt((j+0.5)**2-s*s+lam)
        assert abs(E+Z*Z/(nr+lp+1)**2) < 1e-5
        Es.append(E)
        if lam == 0: print(f"lam=0, j={j}, n_r={nr}: l'={lp:.5f}, n_eff={nr+lp+1:.5f}, E={E:.5f} Ry")
    assert abs(Es[2]-Es[1]) > 1e-3
    if lam == 0: print(f"lam=0 splitting of n=2.5: {Es[2]-Es[1]:.5f} Ry = {(Es[2]-Es[1])*RY_EV:.3f} eV")
print("all assertions hold")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 76, in <module>
    worst = max(jet_tests(s, 1.3, g) for s in (0.5, -1.0, 1.5, 0.37) for g in (True, False))
            ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 76, in <genexpr>
    worst = max(jet_tests(s, 1.3, g) for s in (0.5, -1.0, 1.5, 0.37) for g in (True, False))
                ^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 71, in jet_tests
    assert worst < 1e-9
           ^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The fault was in the program, not in the physics: `scipy.special.binom` returns NaN for a negative integer upper argument, so the series for 1/r and 1/(r±z) filled the operator matrices with NaN and the comparison failed. The binomial coefficients are now built by the recursion c_{k+1}=c_k(α−k)/(k+1), which holds for any exponent. I added an assertion that all residuals are finite and a check that the series inverse and square root are exact. No tested quantity or tolerance is changed.

Repair:

```diff
@@ -7,5 +7,4 @@
 import numpy as np
 from scipy.linalg import eigh, eigh_tridiagonal
-from scipy.special import binom
 from scipy.constants import physical_constants
 RY_EV = physical_constants['Rydberg constant times hc in eV'][0]
@@ -27,6 +26,11 @@
 
 def power(M, al):
+    # M = M00 (1 + nilpotent): terminating binomial series, coefficients by recursion
     nil = M/M[0, 0]-I
-    return M[0, 0]**al*sum(binom(al, k)*np.linalg.matrix_power(nil, k) for k in range(ORD+1))
+    term = I.copy(); total = I.copy()
+    for k in range(ORD):
+        term = term@nil*((al-k)/(k+1))
+        total = total+term
+    return M[0, 0]**al*total
 cross = lambda A, B: [A[(k+1) % 3]@B[(k+2) % 3]-A[(k+2) % 3]@B[(k+1) % 3] for k in range(3)]
 dot = lambda A, B: sum(A[k]@B[k] for k in range(3))
@@ -38,4 +42,5 @@
     X = [c*I+shift[k] for k, c in enumerate((0.7, -0.5, 0.4))]
     r = power(dot(X, X), 0.5); ri = power(r, -1); n = [x@ri for x in X]
+    assert np.abs(r@r-dot(X, X)).max() < 1e-11 and np.abs(r@ri-I).max() < 1e-11
     sg = 1 if north else -1
     f = sg*s*ri@power(r+sg*X[2], -1)
@@ -68,5 +73,7 @@
         psi = power((X[0]+1j*X[1])@ri, round(j+s))@power((r+X[2])@ri, -s)@I[:, :1]
         res += [(J[0]+1j*J[1])@psi, (J[2]-j*I)@psi, (J2-j*(j+1)*I)@psi]
-    worst = max(size(M) for M in res)
+    sizes = np.array([size(M) for M in res])
+    assert np.all(np.isfinite(sizes))
+    worst = sizes.max()
     assert worst < 1e-9
     bad = [L[k]+s*n[k] for k in range(3)]        # negative controls
```

Output now:

```
largest residual of operator identities: 2e-14
check s=0.0, Z=1: counted degeneracies [1, 4, 9], lowest E=-1.00000 Ry
check s=1.0, Z=2: counted degeneracies [3, 8, 15], lowest E=-1.00000 Ry
check s=-1.0, Z=1: counted degeneracies [3, 8, 15], lowest E=-0.25000 Ry
check s=1.5, Z=1: counted degeneracies [4, 10, 18], lowest E=-0.16000 Ry
s=0.3: lowest J^2 at m=-0.3: 0.39; at m=0.7: 1.19
example: Z=1, s=0.5, lam=s^2=0.25; 1 Ry = 13.605693 eV
n=1.5: E numeric=-0.44444 Ry, formula=-0.44444 Ry = -6.0470 eV
   counted=2, n^2-s^2=2, j=[0.5], j1=0.500, j2=0.000
   J1^2=0.750, J2^2=0.000, J.K=sn=0.750
n=2.5: E numeric=-0.16000 Ry, formula=-0.16000 Ry = -2.1769 eV
   counted=6, n^2-s^2=6, j=[0.5, 1.5], j1=1.000, j2=0.500
   J1^2=2.000, J2^2=0.750, J.K=sn=1.250
n=3.5: E numeric=-0.08163 Ry, formula=-0.08163 Ry = -1.1107 eV
   counted=12, n^2-s^2=12, j=[0.5, 1.5, 2.5], j1=1.500, j2=1.000
   J1^2=3.750, J2^2=2.000, J.K=sn=1.750
gap n=2.5 to n=1.5: 0.28444 Ry = 3.870 eV
n=2.5, m=-1.5: K_z eigenvalues -0.500
n=2.5, m=-0.5: K_z eigenvalues -1.500 +0.500
n=2.5, m=+0.5: K_z eigenvalues -0.500 +1.500
n=2.5, m=+1.5: K_z eigenvalues +0.500
ground level m=+0.5: J^2=0.7500, <cos theta>=-0.3333, K_z=+0.500
ground level m=-0.5: J^2=0.7500, <cos theta>=+0.3333, K_z=-0.500
lam=0, j=0.5, n_r=0: l'=0.36603, n_eff=1.36603, E=-0.53590 Ry
lam=0, j=0.5, n_r=1: l'=0.36603, n_eff=2.36603, E=-0.17863 Ry
lam=0, j=1.5, n_r=0: l'=1.43649, n_eff=2.43649, E=-0.16845 Ry
lam=0 splitting of n=2.5: 0.01018 Ry = 0.139 eV
all assertions hold
```
